# Why discrete local-field corrections stay near the surfaces of a film

**Result.** Equal point dipoles \(p\), normal to a square lattice of side \(a\) that fills the plane \(z=0\), produce no laterally averaged field outside that plane. What remains comes from the discreteness of the lattice. Directly above a dipole, at large \(z/a\), it is

\[
E_z\simeq\frac{4\pi p}{\varepsilon_0a^3}\,e^{-2\pi z/a}.
\]

"Uniform lateral polarization" means here that every dipole of a plane is the same. A film is a stack of such planes. In the film treated below they lie \(0.71a\) apart, so an atom feels the discreteness of its nearest planes and hardly that of the others. At fixed displacement \(D\), removing the planes beyond a surface therefore changes the local field only close to that surface. If the dipoles respond to the change, the disturbance reaches somewhat deeper, with a decay length that is still atomic.

## The field of one plane

Write the potential of a point charge \(Q\) as a sum of lateral waves \(e^{i\mathbf k\cdot\boldsymbol\rho}\). For each wave, Poisson's equation reads

\[
\phi_k''-k^2\phi_k=-\frac{Q}{\varepsilon_0}\delta(z).
\]

The decaying solution is \(Ce^{-k|z|}\). Its slope jumps by \(-2kC\) at \(z=0\), which must equal \(-Q/\varepsilon_0\), so \(C=Q/(2\varepsilon_0k)\). A normal dipole is a charge pair displaced along \(z\); its potential follows by replacing \(Q\) with \(p\) and applying \(-\partial_z\). For \(z>0\),

\[
\phi_k=-\partial_z\frac{p\,e^{-kz}}{2\varepsilon_0k}=\frac{p}{2\varepsilon_0}e^{-kz}.
\]

Now sum over the lattice sites \(\mathbf R\). Since

\[
\sum_{\mathbf R}e^{-i\mathbf k\cdot\mathbf R}=\frac{(2\pi)^2}{a^2}\sum_{\mathbf G}\delta(\mathbf k-\mathbf G),\qquad \mathbf G=\frac{2\pi}{a}(m,n),
\]

the integral \(\int d^2k/(2\pi)^2\) becomes a sum:

\[
\phi=\frac{p}{2\varepsilon_0a^2}\sum_{\mathbf G}e^{-Gz}\cos(\mathbf G\cdot\boldsymbol\rho).
\]

**The uniform part, \(G=0\).** This is a constant, \(p/(2\varepsilon_0a^2)\) above the plane and its negative below. The plane makes a potential step \(p/(\varepsilon_0a^2)\) but no outside field.

**The discrete part, \(G\neq0\).** Differentiation gives

\[
E_z=\frac{p}{2\varepsilon_0a^2}\sum_{\mathbf G\ne0}Ge^{-Gz}\cos(\mathbf G\cdot\boldsymbol\rho),\qquad
\mathbf E_\rho=\frac{p}{2\varepsilon_0a^2}\sum_{\mathbf G\ne0}\mathbf Ge^{-Gz}\sin(\mathbf G\cdot\boldsymbol\rho).
\]

Laplace's equation is the reason for the decay: a potential that oscillates laterally with wavenumber \(G\) must vary as \(e^{\pm Gz}\), and a lattice-periodic source has no nonzero wavenumber below \(2\pi/a\).

The four shortest vectors contribute

\[
E_z^{(1)}=\frac{2\pi p}{\varepsilon_0a^3}e^{-2\pi z/a}\left[\cos\frac{2\pi x}{a}+\cos\frac{2\pi y}{a}\right].
\]

The bracket is \(2\) above a dipole and \(-2\) above the hollow at the centre of a square. At the bridge site \((a/2,0)\) it is zero, and the lateral field of this shell vanishes too, because \(\sin\pi=\sin0=0\). There the next four vectors, with \(G=2\sqrt2\pi/a\) and cosine \(-1\) each, take over:

\[
E_z^{\rm bridge}\simeq-\frac{4\sqrt2\,\pi p}{\varepsilon_0a^3}e^{-2\sqrt2\,\pi z/a}.
\]

Direct summation over dipoles in real space tests both rates. Between \(2a\) and \(2.5a\) above a dipole, the decay rate times \(a\) is 6.294, against \(2\pi=6.283\). Between \(1.5a\) and \(2a\) above a bridge it is 8.876, against \(2\sqrt2\pi=8.886\).

## A film in numbers

Take rough values for a ZrO2 memory capacitor: cubic cell edge 0.51 nm, relative permittivity \(\kappa=40\), field \(E=1\) MV/cm. One effective dipole sits on each Zr site. For a film whose normal is a cube axis, the (001) Zr planes are square lattices with \(a=0.51/\sqrt2=0.3606\) nm, spaced by \(d=0.255\) nm, each shifted so that its atoms lie over the hollows of the next. Twenty planes make 5.10 nm.

The polarization obeys \(P/\varepsilon_0=(\kappa-1)E=39\) MV/cm, and \(D/\varepsilon_0=40\) MV/cm. With \(p=Pa^2d\), a convenient field unit is

\[
E_1=\frac{p}{4\pi\varepsilon_0a^3}=\frac{P}{\varepsilon_0}\frac{d}{4\pi a}=2.1945\ \text{MV/cm}.
\]

Above a dipole, one plane gives 0.719 MV/cm at \(z=a\) and 0.00122 MV/cm at \(z=2a\). The leading exponential supplies 90% and 99% of these values, but only 63% at \(z=a/2\): the law is asymptotic.

## Weighing the bulk local field

Let \(T_kE_1\) be the field at a Zr site from a plane \(k\) spacings away.

- **Applied part:** \(D/\varepsilon_0=+40.00\) MV/cm.
- **Own plane:** a neighbour at distance \(R\) gives \(-p/(4\pi\varepsilon_0R^3)\). The lattice sum is \(T_0=-9.0336\), or \(-19.82\) MV/cm.
- **All planes on one side:** \(-3.09\) MV/cm, hence \(-6.18\) MV/cm from both sides.

The total is 14.00 MV/cm. The Lorentz construction gives the same value. Inside a sphere around the site, cubic symmetry makes \(\sum x^2/r^5=\sum y^2/r^5=\sum z^2/r^5\), so the dipole sum \(\sum(3z^2-r^2)/r^5\) vanishes. The matter outside acts as a continuum: the film faces give \(-P/\varepsilon_0\), and the charge on the sphere gives

\[
\frac{P}{4\pi\varepsilon_0}\int\cos^2\theta\,d\Omega=\frac{P}{3\varepsilon_0}.
\]

Thus \(E_{\rm loc}=D/\varepsilon_0-P/\varepsilon_0+P/(3\varepsilon_0)=E+P/(3\varepsilon_0)=1+13=14\) MV/cm.

## The surface, with dipoles held fixed

Number the planes \(n=1,2,\dots\) from a surface. Plane \(n\) lacks the partners at distances \(nd,(n+1)d,\dots\) on one side. At fixed \(D\) and fixed dipoles its field changes by \(h_nE_1\), where

\[
h_n=-\sum_{k\ge n}T_k,\qquad T_k\simeq16\pi^2(-1)^ke^{-2\pi kd/a}.
\]

The sign alternates because successive planes are seen over a hollow, then over a dipole. The changes are \(+3.09\), \(-0.049\), \(+0.00055\) and \(-0.0000066\) MV/cm. Their ratio tends to \(-e^{-2\pi d/a}=-0.0118\), a decay length \(a/2\pi=0.057\) nm. The first plane sees a 22% change relative to its bulk local field, the second 0.35%.

## The surface, with dipoles that respond

Let \(p_n=\alpha E_{{\rm loc},n}\) and \(\hat\alpha=\alpha/(4\pi\varepsilon_0a^3)\). In the bulk \(p=\alpha E_{\rm loc}\), so \(1/\hat\alpha=E_{\rm loc}/E_1=14.00/2.1945=6.38\). Write \(p_n=p(1+\delta_n)\). Subtracting the bulk equation from that of the film at the same \(D\) gives

\[
\frac{\delta_n}{\hat\alpha}-\sum_{m\,\in\,{\rm film}}T_{|n-m|}\delta_m=h_n.
\]

Moving the \(m=n\) term to the front gives each plane the stiffness \(1/\hat\alpha-T_0=6.38+9.03=15.41\).

**First plane.** The missing field alone gives \(\delta_1\approx h_1/15.41=(3.088/2.1945)/15.41=9.1\%\). The full solution is 9.2%.

**Second plane.** Here \(h_2=-0.0224\), and \(T_1=h_2-h_1=-1.43\). The missing field contributes \(-0.0224/15.41=-0.145\%\). The altered first plane contributes \(T_1\delta_1/15.41=-0.855\%\). Together they give \(-1.00\%\); the altered third plane, with \(\delta_3=0.11\%\), adds \(T_1\delta_3/15.41=-0.01\%\), which completes the full \(-1.01\%\). Most of the disturbance in the second plane is thus handed on by the first.

Deeper down, \(h_n\) is negligible beside this relayed part. Inserting \(\delta_n\propto r^n\) and extending the sum to both sides gives

\[
\frac1{\hat\alpha}=T_0+\sum_{k\ge1}T_k\left(r^k+r^{-k}\right).
\]

The sum converges for \(e^{-2\pi d/a}<|r|<e^{2\pi d/a}\), and the root that decays into the film, with \(|r|<1\), is \(r=-0.109\). Nearest planes alone would require \(r+1/r=15.41/T_1=-10.8\), or \(r=-0.094\); direct coupling across two or more planes supplies the difference. The decay length is \(d/|\ln|r||=0.115\) nm, twice that for fixed dipoles.

Two limits show what controls it. For weak polarizability \(1/\hat\alpha\) grows without bound, so the sum must diverge, which happens as \(r\to-e^{-2\pi d/a}\): the fixed-dipole law returns. For large permittivity, use \(E_{\rm loc}=(\kappa+2)E/3\):

\[
\frac1{\hat\alpha}=\frac{E_{\rm loc}}{E_1}=\frac{4\pi a}{3d}\,\frac{\kappa+2}{\kappa-1}\;\longrightarrow\;\frac{4\pi a}{3d}=5.92 .
\]

The stiffness falls only from 15.41 to 14.96. In this model a high permittivity does not make the normal surface disturbance long-ranged.

## Confined does not mean negligible

Between the planes the averaged field is \(D/\varepsilon_0\), and each plane subtracts its potential step. At fixed \(D\),

\[
V=\frac{D}{\varepsilon_0}Nd-\sum_n\frac{p_n}{\varepsilon_0a^2},\qquad
\Delta V=-\frac{P}{\varepsilon_0}\,d\sum_n\delta_n .
\]

One surface has \(\sum\delta_n=9.22-1.01+0.11-0.01=8.31\%\), and there are two. With \(Pd/\varepsilon_0=3.9\ \text{V/nm}\times0.255\ \text{nm}=0.995\) V, this gives \(\Delta V=-0.165\) V, against 0.510 V for the uniform film. The ratio is \(-(\kappa-1)\sum_n\delta_n/N\), summed over the whole film: a high permittivity magnifies a surface excess that only \(1/N\) dilutes.

The amplitude also depends on what lies outside. A metal adds image dipoles pointing the same way. With an image plane 0.20 nm beyond each outermost Zr plane, the first-plane excess \(\delta_1\) is 10.4% and the dipoles change the voltage by \(\Delta V=-0.186\) V. The metals are then 5.245 nm apart, and at this \(D\) the extra 0.145 nm of empty gap adds 0.58 V, so the voltage between them rises. At 0.1275 nm their distance is exactly \(Nd\), \(\delta_1\) is 29% and \(\Delta V=-0.522\) V, so the total voltage would be slightly negative; point dipoles facing an ideal mirror cannot be trusted that close. In both cases the film solution settles to the ratio \(-0.109\) per plane; only the first step next to the closer mirror differs, with \(\delta_2/\delta_1=-0.105\). The lattice and the polarizability set this ratio; the termination changes the amplitude but not the ratio.

## What spoils the exponential

Each of the following departures from an infinite plane of equal dipoles brings in wavenumbers below \(2\pi/a\). The numbers below are for one plane at height 1 nm, without electrodes; the ideal lattice gives \(9.4\times10^{-6}\) MV/cm above a dipole.

**Edges.** For a disc of radius \(R\gg a\), subtract the outer dipoles, treated as a continuum. Since \(\rho(2z^2-\rho^2)/(\rho^2+z^2)^{5/2}\) is the derivative of \(\rho^2/(\rho^2+z^2)^{3/2}\), the field added on the axis is

\[
E_{\rm edge}=\frac{p}{2\varepsilon_0a^2}\frac{R^2}{(R^2+z^2)^{3/2}} .
\]

For \(R=20\) nm it is 0.25 MV/cm, and it equals the lattice field already at \(z=0.42\) nm.

**Slow modulation.** If the dipoles vary as \(\delta p\cos(\mathbf q\cdot\mathbf R)\), the lattice sum selects \(\mathbf k=\mathbf G+\mathbf q\), and the \(G=0\) term survives with peak field \((\delta p/2\varepsilon_0a^2)\,q\,e^{-qz}\). A 10% modulation of period 10 nm gives 0.17 MV/cm.

**Disorder.** For independent random parts of rms size \(\delta p\), squared fields add. With \(u=1+\rho^2/z^2\),

\[
E_{\rm rms}^2=\left(\frac{\delta p}{4\pi\varepsilon_0}\right)^2\frac{\pi}{a^2z^4}\int_1^\infty\frac{(3-u)^2}{u^5}du
=\left(\frac{\delta p}{4\pi\varepsilon_0}\right)^2\frac{3\pi}{4a^2z^4}.
\]

The integral is \(9/4-2+1/2=3/4\). This is the normal component. It falls as \(1/z^2\), and a 10% spread gives 0.044 MV/cm; the lateral part has the same rms size, so the full field is \(\sqrt2\) larger, 0.062 MV/cm.

## Beside a real capacitor

A ZrO2 layer about 5 nm thick with permittivity near 40 is in the regime of DRAM capacitors, and 1 MV/cm is a quarter of a rough breakdown field of 4 MV/cm. Leakage and nonlinear response are left out. If a layer is polycrystalline and its grains carry different dipoles, wavenumbers below \(2\pi/a\) appear, as in the slow modulation above, though sharp grain boundaries give the field a different lateral profile. A severe simplification is placing the whole dipole on Zr. In the fluorite structure oxygen lies at a bridge site, 0.1275 nm from the nearest Zr plane, where that one plane produces \(-13\) MV/cm, as large as the Lorentz term itself. Separate oxygen dipoles would therefore change the surface amplitude, the voltage shift and the value of \(r\). For ideal (001) planes of the cubic structure, lateral periodicity would still exclude nonzero wavenumbers below \(2\pi/a\); flat oxygen planes, whose square cell has side \(a/\sqrt2\), start only at \(2\sqrt2\pi/a\). Both statements depend on orientation and phase. A (110) Zr plane has an \(a\times\sqrt2a\) cell and starts at \(2\pi/(\sqrt2a)\), a decay length of 0.081 nm. In the tetragonal phase, with which permittivities near 40 are usually associated, oxygen columns shift alternately along \(c\); with \(c\) normal to the film this buckling brings the oxygen planes back to \(2\pi/a\). The voltage shifts found here show how sensitive this model film is to its surfaces; they do not predict a capacitance. Further values are in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough ZrO2 film values)
cubic cell edge = 0.51 nm; permittivity = 40
square side a = 0.3606 nm; plane spacing d = 0.2550 nm
planes = 20; film thickness = 5.10 nm
macroscopic field E = 1.00 MV/cm
film voltage without surface change = 0.510 V
polarization P = 3.453 uC/cm2; P/eps0 = 39.00 MV/cm
dipole per Zr site = 1.145e-30 C m
D/eps0 = 40.00 MV/cm
bulk local field = 14.00 MV/cm
reduced field unit p/(4 pi eps0 a^3) = 2.1945 MV/cm
LATTICE SUMS (reduced units)
in-plane sum = -9.033622
simple-cubic sum = -8.377580; -8 pi/3 = -8.377580
ZrO2 Zr-site sum = -11.847688; O-site sum = -11.847688
decay rate times a: top = 6.2944, bridge = 8.8762
ONE SHEET: height; top, hollow, bridge field; leading/full at top
0.180 nm; 2.379e+01, -9.165e+00, -4.436e+00 MV/cm; 0.6296
0.361 nm; 7.186e-01, -5.781e-01, -6.537e-02 MV/cm; 0.9005
0.721 nm; 1.218e-03, -1.199e-03, -9.371e-06 MV/cm; 0.9923
1.082 nm; 2.258e-06, -2.256e-06, -1.298e-09 MV/cm; 0.9994
FILM SURFACE: plane; fixed-dipole field change; responding excess
1; +3.088e+00 MV/cm; +9.223e+00 %
2; -4.911e-02 MV/cm; -1.011e+00 %
3; +5.541e-04 MV/cm; +1.100e-01 %
4; -6.561e-06 MV/cm; -1.198e-02 %
ratio per plane: fixed = -0.01176, responding = -0.10889
decay length: fixed = 0.0574 nm, responding = 0.1150 nm
voltage change at fixed D, no images = -0.165 V
NEGLECTED EFFECTS
image plane at 0.2000 nm: surface excess = 10.37 %, voltage change = -0.186 V
  its ratio per plane = -0.10889
  field of own image sheet = 0.352 MV/cm
image plane at 0.1275 nm: surface excess = 28.99 %, voltage change = -0.522 V
  its ratio per plane = -0.10889
  field of own image sheet = 5.169 MV/cm
one Zr sheet at nearest O site = -12.96 MV/cm
fields of one sheet at height 1 nm:
  ideal lattice, top = 9.407e-06 MV/cm
  edge of 20 nm radius disc = 2.477e-01 MV/cm
  10% modulation, period 10 nm = 1.667e-01 MV/cm
  10% random dipoles, rms = 4.381e-02 MV/cm
edge field equals lattice field at height 0.419 nm
E / rough breakdown field of 4 MV/cm = 0.25
```
